# Why a crystalline interlayer blocks silicon valleys with large in-plane wavevector: a program that tests the result

```python
"""
Result under test: an insulator with an isotropic parabolic band that
conserves the in-plane wavevector K has decay constant kappa_K,
kappa_K^2 = kappa_0^2 + K^2, so
silicon valleys at large K tunnel far less than valleys at K = 0.
Symbols (atomic units inside the program): delta = insulator band edge minus
electron energy, kappa_0^2 = 2*m*delta, m = insulator mass, d = thickness.
Energies are counted from the silicon conduction-band edge.
Material inputs are rough values in the regime of TiO2 on n-type Si(001).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
A_SI = const.physical_constants["lattice parameter of silicon"][0] * 1e9 / BOHR

# Inputs
offset_ev, mass, thick_nm, temp = 0.2, 1.0, 1.0, 300.0
valley_fraction, m_long, m_trans = 0.85, 0.92, 0.19
metal_depth_ev = 10.0
gap_ev, eps_optical, eps_si = 3.0, 6.0, 11.7
layer_bias, breakdown = 0.05, 1.0          # V, MV/cm (rough)
donors_cm3, bending_ev = 1e20, 0.2
heavy_parallel_mass = 4.0

phi = offset_ev / HARTREE
depth = metal_depth_ev / HARTREE
d = thick_nm / BOHR
kt = const.k * temp / const.e / HARTREE
K = valley_fraction * 2 * np.pi / A_SI
delta = phi - kt                          # one kT of normal energy


def kappa(barrier, kpar, mz=mass, mpar=mass):
    return np.sqrt(2 * mz * barrier + mz / mpar * kpar**2)


def suppression(k_large, k_zero):
    return np.exp(-2 * d * (k_large - k_zero))


k0, kK = kappa(delta, 0), kappa(delta, K)
S = suppression(kK, k0)

# Surface projection and folding, in units of 2*pi/a
valley = np.array([valley_fraction, 0.0])


def smallest_k(b1, b2):
    r = range(-4, 5)
    return min(np.linalg.norm(valley + i * np.array(b1) + j * np.array(b2))
               for i in r for j in r)


fold_11 = smallest_k((1, 1), (1, -1))
fold_21 = smallest_k((0.5, 0.5), (1, -1))
assert abs(fold_11 - valley_fraction) < 1e-12
assert fold_21 < fold_11
K_fold = fold_21 * 2 * np.pi / A_SI

# Real-space solution of the insulator wave equation in two dimensions
nx, nz = 128, 60
hx = 4 * 2 * np.pi / K / nx
hz = 1.2 / BOHR / nz
x = hx * np.arange(nx)


def grid_wave(potential=None, mz=mass, mpar=mass):
    """Wave with amplitude fixed to exp(iKx) at z=0 and to zero at the far wall."""
    tx = diags([2.0, -1.0, -1.0, -1.0, -1.0],
               [0, 1, -1, nx - 1, 1 - nx], shape=(nx, nx)) / (2 * mpar * hx**2)
    tz = diags([2.0, -1.0, -1.0], [0, 1, -1],
               shape=(nz - 1, nz - 1)) / (2 * mz * hz**2)
    v = np.full((nz - 1, nx), delta)
    if potential is not None:
        v = v + potential
    h = kron(tz, identity(nx)) + kron(identity(nz - 1), tx) + diags(v.ravel())
    source = np.zeros((nz - 1, nx), complex)
    source[0] = np.exp(1j * K * x) / (2 * mz * hz**2)
    return spsolve(h.tocsc().astype(complex), source.ravel()).reshape(nz - 1, nx)


def measured_decay(amplitude):
    ratio = (amplitude[19] + amplitude[49]) / (2 * amplitude[34])
    return np.arccosh(ratio.real) / (15 * hz)


clean = grid_wave()
modes = np.abs(np.fft.fft(clean[19])) / nx
assert np.delete(modes, 4).max() < 1e-8 * modes[4]
clean_decay = measured_decay(clean @ np.exp(-1j * K * x) / nx)
assert abs(clean_decay / kK - 1) < 0.01     # grid error about (K*h)^2/12

aniso = grid_wave(mpar=heavy_parallel_mass)
k_aniso = kappa(delta, K, mass, heavy_parallel_mass)
aniso_decay = measured_decay(aniso @ np.exp(-1j * K * x) / nx)
assert abs(aniso_decay / k_aniso - 1) < 0.01

rng = np.random.default_rng(3)
rough = np.zeros((nz - 1, nx))
blocks = rng.uniform(-1, 1, (3, 16)) / HARTREE
rough[:15] = np.kron(blocks, np.ones((5, 8)))
disordered = grid_wave(rough)
scattered_decay = measured_decay(disordered.mean(axis=1))
assert abs(scattered_decay / k0 - 1) < 0.01
disorder_gain = np.mean(abs(disordered[49])**2) / np.mean(abs(clean[49])**2)
assert disorder_gain > 30

# Isotropic two-band Hamiltonian: solve directly for complex normal k
half_gap = gap_ev / HARTREE / 2
speed = np.sqrt(half_gap / mass)
sx = np.array([[0, 1], [1, 0]])
sz = np.diag([1, -1])
alpha_x, alpha_z, beta = np.kron(sx, sx), np.kron(sx, sz), np.kron(sz, np.eye(2))


def two_band_decay(kpar):
    m = (half_gap - delta) * np.eye(4) - half_gap * beta - speed * kpar * alpha_x
    return np.max(np.linalg.eigvals(alpha_z @ m / speed).imag)


tb0, tbK = two_band_decay(0), two_band_decay(K)
assert abs((tbK**2 - tb0**2) / K**2 - 1) < 1e-6


# Slab transmission: closed form against integration of the wave equation
def transmission(v1, v3, kap, width):
    kap = np.asarray(kap, complex)
    u = kap / mass
    den = ((v1 + v3)**2 * np.cosh(kap * width)**2
           + (u - v1 * v3 / u)**2 * np.sinh(kap * width)**2)
    return (4 * v1 * v3 / den).real


def integrated_transmission(v1, v3, kpar, width):
    barrier = delta + kpar**2 / (2 * mass)
    sol = solve_ivp(lambda z, y: [mass * y[1], 2 * barrier * y[0]],
                    (width, 0), np.array([1, 1j * v3], complex),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, flux_part = sol.y[:, -1]
    incident = (psi + flux_part / (1j * v1)) / 2
    return v3 / (v1 * abs(incident)**2)


states = []
for kpar, normal_mass, kap in ((0, m_long, k0), (K, m_trans, kK)):
    v1 = np.sqrt(2 * kt / normal_mass)
    v3 = np.sqrt(2 * (kt + depth) - kpar**2)
    t = float(transmission(v1, v3, kap, d))
    assert abs(integrated_transmission(v1, v3, kpar, d) / t - 1) < 1e-6
    t2 = integrated_transmission(v1, v3, kpar, 2 / BOHR)
    t3 = integrated_transmission(v1, v3, kpar, 3 / BOHR)
    assert abs(np.log(t2 / t3) * BOHR / (2 * kap) - 1) < 0.01
    states.append((v1, v3, kap, t))
T0, TK = states[0][3], states[1][3]

# Thermal flux, by quadrature over the wavevectors of one valley
nodes, weights = np.polynomial.legendre.leggauss(40)


def valley_flux(mx, my, mz, center, tunnel=True):
    s, w = 5 * nodes, 5 * weights
    sn, wn = 2.5 * (nodes + 1), 2.5 * weights
    a, b, c = np.meshgrid(s, s, sn, indexing="ij")
    w3 = w[:, None, None] * w[None, :, None] * wn[None, None, :]
    qx, qy = np.sqrt(2 * mx * kt) * a, np.sqrt(2 * my * kt) * b
    v1 = np.sqrt(2 * mz * kt) * c / mz
    energy = kt * (a**2 + b**2 + c**2)
    jac = (2 * kt)**1.5 * np.sqrt(mx * my * mz)
    f = 2 / (2 * np.pi)**3 * jac * w3 * v1 * np.exp(-energy / kt)
    if not tunnel:
        return f.sum(), 0.0
    kpar2 = (center + qx)**2 + qy**2
    kap2 = 2 * mass * (phi - energy) + kpar2
    v3 = np.sqrt(2 * (energy + depth) - kpar2)
    f = f * transmission(v1, v3, np.sqrt(kap2.astype(complex)), d)
    return f.sum(), f[kap2 < 0].sum()


supply_z = valley_flux(m_trans, m_trans, m_long, 0, False)[0]
supply_x = valley_flux(m_long, m_trans, m_trans, K, False)[0]
for value, mx, my in ((supply_z, m_trans, m_trans), (supply_x, m_long, m_trans)):
    assert abs(value / (np.sqrt(mx * my) * kt**2 / (2 * np.pi**2)) - 1) < 1e-6
flux_z, over_z = valley_flux(m_trans, m_trans, m_long, 0)
flux_x, over_x = valley_flux(m_long, m_trans, m_trans, K)
flux_blind = valley_flux(m_long, m_trans, m_trans, 0)[0]
supply_share = 2 * supply_z / (2 * supply_z + 4 * supply_x)
total_ratio = (2 * flux_z + 4 * flux_x) / (2 * flux_z + 4 * flux_blind)
assert flux_x / supply_x < 1e-3 * flux_z / supply_z
assert total_ratio < 1


# Periodic cosine band on a cubic lattice with the silicon surface period
def cosine_decay(kpar, cell):
    hop = 1 / (2 * mass * cell**2)
    side = 2 * (1 - np.cos(kpar * cell / np.sqrt(2)))
    onsite = delta + 2 * hop + 2 * hop * side
    step = np.array([[onsite / hop, -1], [1, 0]])
    return np.log(np.max(np.linalg.eigvals(step).real)) / cell


cell = A_SI / np.sqrt(2)
assert abs(cosine_decay(K, cell / 20) / kK - 1) < 0.01
cos0, cosK = cosine_decay(0, cell), cosine_decay(K, cell)

# Field across the layer
bias = layer_bias / HARTREE
action = [quad(lambda z: 2 * kappa(delta - bias * z / d, q), 0, d)[0]
          for q in (0, K)]
S_field = np.exp(action[0] - action[1])
field = layer_bias / thick_nm * 10

# Image lowering at mid-layer between two metal faces
n = np.arange(1, 100001)
series = 0.5 + 0.5 * np.sum(n / (n**2 - 0.25) - 1 / n)
assert abs(series - np.log(2)) < 1e-8
image = np.log(2) / (eps_optical * d)
low = max(delta - image, 0)
S_image = suppression(kappa(low, K), kappa(low, 0))

# Degenerate silicon at zero temperature, and depletion-layer tunnelling
density = donors_cm3 * 1e-21 * BOHR**3
dos_mass = (m_long * m_trans**2)**(1 / 3)
fermi = (3 * np.pi**2 * density / 6)**(2 / 3) / (2 * dos_mass)
q_fermi = np.sqrt(2 * m_long * fermi)
edge_gain = np.exp(2 * d * (kappa(phi, K) - kappa(phi - fermi, K - q_fermi)))
bending = bending_ev / HARTREE
width = np.sqrt(2 * eps_si * bending / (4 * np.pi * density))
dep = [quad(lambda z: 2 * np.sqrt(2 * m * bending) * (1 - z / width),
            0, width)[0] for m in (m_long, m_trans)]
depletion_gain = np.exp(dep[0] - dep[1])

# Selectivity falls when the barrier is raised
barriers = (0.2, 1.0, 3.0)
S_barrier = [suppression(kappa(b / HARTREE, K), kappa(b / HARTREE, 0))
             for b in barriers]
assert S_barrier[0] < S_barrier[1] < S_barrier[2]
assert kK - k0 < K


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Band offset, rough input", offset_ev, "eV")
show("Insulator mass, rough input", mass, "m_e")
show("Layer thickness", thick_nm, "nm")
show("Temperature", temp, "K")
show("Thermal energy = normal energy used", kt * HARTREE, "eV")
show("Barrier minus electron energy", delta * HARTREE, "eV")
show("Si lattice constant", A_SI * BOHR, "nm")
show("Valley position, rough, in 2pi/a", valley_fraction)
print(f"Si masses, rough: long {m_long}, transverse {m_trans} m_e")
show("Metal band depth, model input", metal_depth_ev, "eV")
show("In-plane valley wavevector K", K / BOHR, "1/nm")
show("Added barrier K^2/2m", K**2 / (2 * mass) * HARTREE, "eV")
show("Decay constant at zero K", k0 / BOHR, "1/nm")
show("Same, converted", k0 / BOHR / 10, "1/angstrom")
show("Decay constant at valley K", kK / BOHR, "1/nm")
show("Same, converted", kK / BOHR / 10, "1/angstrom")
show("Exponential suppression S", S)
show("Slab transmission, zero K", T0)
show("Slab transmission, valley K", TK)
show("Transmission ratio with prefactors", TK / T0)
for b, value in zip(barriers, S_barrier):
    show(f"S for barrier minus energy {b} eV", value)
show("Grid decay, clean layer", clean_decay / BOHR, "1/nm")
show("Grid decay, scattered zero-K part", scattered_decay / BOHR, "1/nm")
show("Disorder intensity gain at 1 nm", disorder_gain)
show("Thermal mean transmission, zero-K valley", flux_z / supply_z)
show("Thermal mean transmission, large-K valley", flux_x / supply_x)
show("Supply share of two zero-K valleys", supply_share)
show("Total flux / flux with K set to zero", total_ratio)
show("Above-barrier share, zero-K flux", over_z / flux_z)
show("Thermal gain over one state, large K", flux_x / supply_x / TK)
show("Scattering probability equal to direct path", TK / T0)
show("2x1 folded wavevector", K_fold / BOHR, "1/nm")
show("S with 2x1 folding", suppression(kappa(delta, K_fold), k0))
show("Parallel mass in anisotropic case", heavy_parallel_mass, "m_e")
show("S with anisotropic mass", suppression(k_aniso, k0))
show("Cosine-band decay at valley K", cosK / BOHR, "1/nm")
show("S with cosine band", suppression(cosK, cos0))
show("Two-band gap, rough input", gap_ev, "eV")
show("S with two-band dispersion", suppression(tbK, tb0))
show("Voltage across layer", layer_bias, "V")
show("Layer field", field, "MV/cm")
show("Breakdown field, rough input", breakdown, "MV/cm")
show("S with field lowering barrier towards metal", S_field)
show("Optical permittivity, rough input", eps_optical)
show("Image lowering, two-metal estimate", image * HARTREE, "eV")
show("S with image lowering", S_image)
show("Donor density", donors_cm3, "1/cm3")
show("Si Fermi energy at zero temperature", fermi * HARTREE, "eV")
show("Exponential gain at Fermi-ellipsoid edge, large K", edge_gain)
show("Si band bending, model input", bending_ev, "eV")
show("Si permittivity, rough input", eps_si)
show("Si depletion width", width * BOHR, "nm")
show("Exponential depletion gain at Si band edge, large K", depletion_gain)
print("all good")
```

Printed output:

```
Band offset, rough input: 0.2 eV
Insulator mass, rough input: 1 m_e
Layer thickness: 1 nm
Temperature: 300 K
Thermal energy = normal energy used: 0.02585 eV
Barrier minus electron energy: 0.1741 eV
Si lattice constant: 0.5431 nm
Valley position, rough, in 2pi/a: 0.85
Si masses, rough: long 0.92, transverse 0.19 m_e
Metal band depth, model input: 10 eV
In-plane valley wavevector K: 9.834 1/nm
Added barrier K^2/2m: 3.684 eV
Decay constant at zero K: 2.138 1/nm
Same, converted: 0.2138 1/angstrom
Decay constant at valley K: 10.06 1/nm
Same, converted: 1.006 1/angstrom
Exponential suppression S: 1.306e-07
Slab transmission, zero K: 0.009726
Slab transmission, valley K: 2.555e-09
Transmission ratio with prefactors: 2.627e-07
S for barrier minus energy 0.2 eV: 1.659e-07
S for barrier minus energy 1.0 eV: 6.589e-06
S for barrier minus energy 3.0 eV: 0.0001595
Grid decay, clean layer: 10.03 1/nm
Grid decay, scattered zero-K part: 2.138 1/nm
Disorder intensity gain at 1 nm: 1729
Thermal mean transmission, zero-K valley: 0.01275
Thermal mean transmission, large-K valley: 4.865e-09
Supply share of two zero-K valleys: 0.1852
Total flux / flux with K set to zero: 0.1696
Above-barrier share, zero-K flux: 0.02076
Thermal gain over one state, large K: 1.904
Scattering probability equal to direct path: 2.627e-07
2x1 folded wavevector: 7.061 1/nm
S with 2x1 folding: 2.812e-05
Parallel mass in anisotropic case: 4 m_e
S with anisotropic mass: 0.001585
Cosine-band decay at valley K: 6.032 1/nm
S with cosine band: 0.0003708
Two-band gap, rough input: 3 eV
S with two-band dispersion: 1.182e-07
Voltage across layer: 0.05 V
Layer field: 0.5 MV/cm
Breakdown field, rough input: 1 MV/cm
S with field lowering barrier towards metal: 1.009e-07
Optical permittivity, rough input: 6
Image lowering, two-metal estimate: 0.1664 eV
S with image lowering: 6.957e-09
Donor density: 1e+20 1/cm3
Si Fermi energy at zero temperature: 0.07402 eV
Exponential gain at Fermi-ellipsoid edge, large K: 16.71
Si band bending, model input: 0.2 eV
Si permittivity, rough input: 11.7
Si depletion width: 1.608 nm
Exponential depletion gain at Si band edge, large K: 6.876
all good
```
